# Threshold Speed for Kinetic Electron Emission from a Free-Electron Metal: a numerical check

```python
"""Kinetic electron emission threshold of a free-electron metal.

Result under test: the slowest heavy projectile that can lift an electron to
the vacuum level in one elastic collision has speed
    v_th = (vF/2) * (sqrt(1 + phi/EF) - 1)
vF, EF : Fermi speed and Fermi energy (from the band bottom)
phi    : work function;  v_esc : speed inside the metal at energy EF + phi
Dynamics are run in atomic units (hbar = electron mass = 1).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

HARTREE_EV = sc.value("Hartree energy in eV")
BOHR = sc.value("Bohr radius")
SPEED_AU = sc.value("atomic unit of velocity")
U_OVER_ME = sc.atomic_mass / sc.m_e


def threshold(v_fermi, e_fermi, work):
    return 0.5 * v_fermi * (np.sqrt(1 + work / e_fermi) - 1)


# Inputs: rough typical values for indium, and an argon projectile
atoms_cm3 = 3.8e22
valence = 3
phi_ev = 4.1
mass_ar, mass_in = 39.95, 114.82
ar_ionization_ev = 16.0
temperature = 300.0
plasma_kev = 1.0
beam_kev = 10.0

density = valence * atoms_cm3 * 1e6 * BOHR**3
kf = (3 * np.pi**2 * density) ** (1 / 3)
vf = kf
ef = kf**2 / 2
phi = phi_ev / HARTREE_EV
vesc = np.sqrt(2 * (ef + phi))
vth = threshold(vf, ef, phi)


def ar_kev(speed):
    return 0.5 * mass_ar * U_OVER_ME * speed**2 * HARTREE_EV / 1e3


def ar_speed(kev):
    return np.sqrt(2 * kev * 1e3 / HARTREE_EV / (mass_ar * U_OVER_ME))


# Test: Fermi wavenumber against an explicit count of plane waves in a box
radius = 40
grid = np.arange(-radius, radius + 1)
norm2 = (grid[:, None, None]**2 + grid[None, :, None]**2
         + grid[None, None, :]**2)
box = 2 * np.pi * radius / kf
counted = 2 * np.count_nonzero(norm2 <= radius**2) / box**3
assert abs(counted / density - 1) < 5e-3   # finite-box surface error


# Test: search over all initial velocities and all elastic deflections
def fastest_electron(v, top_speed):
    s = np.linspace(0, top_speed, 41)[:, None, None]
    cos_in = np.linspace(-1, 1, 41)[None, :, None]
    cos_out = np.linspace(-1, 1, 41)[None, None, :]
    w2 = np.maximum(s**2 + v**2 - 2 * s * v * cos_in, 0)
    out2 = v**2 + w2 + 2 * v * np.sqrt(w2) * cos_out
    return np.sqrt(out2.max())


def searched_threshold(top_speed):
    return brentq(lambda v: fastest_electron(v, top_speed) - vesc, 1e-5, 1)


vth_search = searched_threshold(vf)
assert abs(vth_search / vth - 1) < 1e-8


# Test: head-on two-body dynamics with a repulsive force, any masses
def two_body(m1, m2, v1, v2):
    closing = v1 - v2
    height = 2.5 * m1 * m2 / (m1 + m2) * closing**2

    def rhs(t, y):
        r = y[1] - y[0]
        force = 2 * height * r * np.exp(-r * r)
        return [y[2], y[3], -force / m1, force / m2]

    sol = solve_ivp(rhs, (0, 20 / closing), [0, 10, v1, v2], rtol=1e-10,
                    atol=1e-12, max_step=0.1 / closing)
    return sol.y[2, -1], sol.y[3, -1]


# a light "ion" of 50 electron masses makes the mass correction visible
mu = 1 / 50
v_light = vth * (1 + mu) + vf * mu
assert abs(two_body(50.0, 1.0, v_light, -vf)[1] - vesc) < 1e-6
# a very heavy one gives the plain threshold
assert abs(two_body(1e9, 1.0, vth, -vf)[1] - vesc) < 1e-6
mu_ar = 1 / (mass_ar * U_OVER_ME)
mass_shift = (vth * (1 + mu_ar) + vf * mu_ar) / vth - 1

back = (mass_in - mass_ar) / (mass_in + mass_ar)
recoil = 2 * mass_ar / (mass_in + mass_ar)
ar_after, in_after = two_body(mass_ar, mass_in, 1.0, 0.0)
assert abs(ar_after + back) < 1e-6 and abs(in_after - recoil) < 1e-6


# Test: attractive screened ion moving at v_th, several impact parameters
def attractive_final_speed(b):
    charge, screening = 2.0, 1.0

    def rhs(t, y):
        dx, dy = y[0] - vth * t, y[1]
        r = np.hypot(dx, dy)
        slope = charge * np.exp(-r / screening) * (1 / r**2
                                                   + 1 / (screening * r))
        return [y[2], y[3], -slope * dx / r, -slope * dy / r]

    sol = solve_ivp(rhs, (0, 40), [15, b, -vf, 0], method="DOP853",
                    rtol=1e-11, atol=1e-13, max_step=0.2)
    return np.hypot(sol.y[2, -1], sol.y[3, -1])


impact = [0.05, 0.3, 0.8, 1.5]
gain_share = [(attractive_final_speed(b) - vf) / (2 * vth) for b in impact]
assert max(gain_share) < 1 + 1e-4
assert gain_share[0] > 0.99


# Test: quantum wave packet reflected by a moving attractive well
def reflected_packet():
    n, dx, dt = 4096, 0.25, 0.05
    x = (np.arange(n) - n // 2) * dx
    k = 2 * np.pi * np.fft.fftfreq(n, dx)
    psi = np.exp(-((x - 200) / 80)**2 - 1j * vf * x)
    kinetic = np.exp(-0.5j * k**2 * dt)
    for step in range(9000):
        centre = vth * (step + 0.5) * dt
        j = int(centre / dx) + n // 2
        part = slice(j - 16, j + 17)
        well = -np.exp(-((x[part] - centre) / 0.5)**2)
        psi[part] *= np.exp(-1j * well * dt)
        psi = np.fft.ifft(kinetic * np.fft.fft(psi))
    weight = np.abs(np.fft.fft(psi))**2
    right = k > 0
    share = weight[right].sum() / weight.sum()
    return share, (weight[right] * k[right]).sum() / weight[right].sum()


reflect_share, reflect_k = reflected_packet()
assert reflect_share > 0.05
# the packet's momentum spread biases the mean by under 0.003
assert abs(reflect_k - vesc) < 0.003


# Test: two ion collisions with a static reflector between them
def double_collision(v):
    def push(d):
        return 4 * d * np.exp(-d * d)

    def rhs(t, y):
        ion_force = push(y[0] - v * t)
        return [y[1], ion_force + push(y[0] - 60), ion_force]

    sol = solve_ivp(rhs, (0, 155), [20, -vf, 0], rtol=1e-10, atol=1e-12,
                    max_step=0.1)
    return sol.y[1, -1], sol.y[2, -1]


u_double, impulse = double_collision(vth / 2)
assert abs(u_double - vesc) < 1e-6
# energy taken from the ion = ion speed times momentum taken from it
assert abs((u_double**2 - vf**2) / 2 - vth / 2 * impulse) < 1e-6


# Test: minimum of (energy gain)/(momentum transfer), also for a band mass
def momentum_threshold(band_mass):
    k_esc = np.sqrt(kf**2 + 2 * band_mass * phi)
    ki = np.linspace(0, kf, 61)[:, None, None]
    kout = np.linspace(k_esc, 3 * k_esc, 61)[None, :, None]
    cosine = np.linspace(-1, 1, 61)[None, None, :]
    q = np.sqrt(ki**2 + kout**2 - 2 * ki * kout * cosine)
    return ((kout**2 - ki**2) / (2 * band_mass) / q).min()


band_mass = 1.2
vth_band = threshold(kf / band_mass, ef / band_mass, phi)
assert abs(momentum_threshold(1.0) / vth - 1) < 1e-8
assert abs(momentum_threshold(band_mass) / vth_band - 1) < 1e-8
assert abs(phi / (kf + vesc) / vth - 1) < 1e-10

# Test: surface escape cone, by motion through a smooth potential step
v_beam = ar_speed(beam_kev)
u_beam = vf + 2 * v_beam
cone = np.arccos(vesc / u_beam)


def leaves_metal(angle):
    def rhs(t, y):
        s = 1 / (1 + np.exp(-np.clip(y[0] / 0.5, -60, 60)))
        return [y[2], y[3], -(ef + phi) * s * (1 - s) / 0.5, 0.0]

    start = [-15, 0, u_beam * np.cos(angle), u_beam * np.sin(angle)]
    sol = solve_ivp(rhs, (0, 250), start, rtol=1e-9, atol=1e-11,
                    max_step=0.5)
    return sol.y[0, -1] > 0


assert leaves_metal(0.97 * cone) and not leaves_metal(1.03 * cone)

# Sizes of neglected effects
kt_ev = sc.k * temperature / sc.e
v_hot = np.sqrt(2 * (ef + 5 * kt_ev / HARTREE_EV))
vth_hot = (vesc - v_hot) / 2
assert abs(searched_threshold(v_hot) / vth_hot - 1) < 1e-8
occupation = 1 / (np.exp(5) + 1)
dphi = 0.2
e_low = ar_kev(threshold(vf, ef, phi - dphi / HARTREE_EV))
e_high = ar_kev(threshold(vf, ef, phi + dphi / HARTREE_EV))
v_plasma = ar_speed(plasma_kev)
per_nm = 1e-9 / BOHR
need = phi / v_plasma * per_nm
have = (kf + vesc) * per_nm
lattice = 2 * np.pi * (atoms_cm3 * 1e-21) ** (1 / 3)
small_phi = phi / (2 * vf)
assert abs(threshold(vf, ef, 1e-4 * ef) / (1e-4 * ef / (2 * vf)) - 1) < 1e-4
kms = SPEED_AU / 1e3

print(f"Indium atomic density (rough input): {atoms_cm3:.1e} cm^-3")
print(f"Conduction electrons per atom (input): {valence}")
print(f"Work function phi (rough input): {phi_ev:.1f} eV")
print(f"Argon, indium masses (input): {mass_ar:.2f}, {mass_in:.2f} u")
print(f"Electron density: {valence * atoms_cm3:.2e} cm^-3")
print(f"Fermi wavenumber kF: {kf * per_nm:.2f} nm^-1")
print(f"Fermi energy EF: {ef * HARTREE_EV:.2f} eV")
print(f"Fermi speed vF: {vf * kms:.0f} km/s")
print(f"phi/EF: {phi / ef:.4f}")
print(f"sqrt(1+phi/EF): {np.sqrt(1 + phi / ef):.4f}")
print(f"Escape speed inside metal: {vesc * kms:.0f} km/s")
print(f"Threshold speed v_th, formula: {vth * kms:.1f} km/s")
print(f"Threshold speed, geometry search: {vth_search * kms:.1f} km/s")
print(f"Threshold speed, converted: {vth * kms * 1e5:.3e} cm/s")
print(f"Argon energy at threshold: {ar_kev(vth):.2f} keV")
print(f"Small-phi estimate phi/(2 m vF): {small_phi * kms:.1f} km/s")
print(f"Threshold for an electron at rest: {vesc / 2 * kms:.0f} km/s")
for b, share in zip(impact, gain_share):
    print(f"Attractive ion, b={b:.2f} bohr: speed gain/(2v) = {share:.4f}")
print(f"Wave packet, reflected share: {reflect_share:.3f}")
print(f"Wave packet, mean reflected speed: {reflect_k * kms:.0f} km/s")
print(f"Finite argon mass raises v_th by: {100 * mass_shift:.3f} %")
print(f"Temperature (input): {temperature:.0f} K, kT = {kt_ev:.4f} eV")
print(f"Occupation at EF+5kT: {occupation:.4f}")
print(f"Threshold speed from EF+5kT: {vth_hot * kms:.1f} km/s")
print(f"Argon threshold, phi lower by {dphi} eV: {e_low:.2f} keV")
print(f"Argon threshold, phi higher by {dphi} eV: {e_high:.2f} keV")
print(f"Threshold speed, band mass {band_mass} m: {vth_band * kms:.1f} km/s")
print(f"Double-collision threshold speed: {vth / 2 * kms:.1f} km/s")
print(f"Double-collision argon energy: {ar_kev(vth / 2):.2f} keV")
print(f"Argon speed at {plasma_kev:.0f} keV: {v_plasma * kms:.1f} km/s")
print(f"Wavenumber needed from ion at that speed: {need:.1f} nm^-1")
print(f"Free-electron maximum kF+k_esc: {have:.1f} nm^-1")
print(f"Least share the lattice must supply: {need - have:.1f} nm^-1")
print(f"Lattice scale 2 pi n_atom^(1/3): {lattice:.1f} nm^-1")
print(f"Head-on argon backscatter speed ratio: {back:.3f}")
print(f"Head-on indium recoil speed ratio: {recoil:.3f}")
print(f"Argon energy if backscattered first: {ar_kev(vth / back):.1f} keV")
print(f"Argon speed at {beam_kev:.0f} keV: {v_beam * kms:.1f} km/s")
print(f"Top electron energy there: {u_beam**2 / 2 * HARTREE_EV:.2f} eV")
print(f"Vacuum level EF+phi: {(ef + phi) * HARTREE_EV:.2f} eV")
print(f"Escape-cone half angle there: {np.degrees(cone):.1f} degrees")
print(f"Argon ionization energy (rough input): {ar_ionization_ev:.0f} eV")
print(f"Potential-emission excess: {ar_ionization_ev - 2 * phi_ev:.1f} eV")
print("PASS")
```

It prints:

```
Indium atomic density (rough input): 3.8e+22 cm^-3
Conduction electrons per atom (input): 3
Work function phi (rough input): 4.1 eV
Argon, indium masses (input): 39.95, 114.82 u
Electron density: 1.14e+23 cm^-3
Fermi wavenumber kF: 15.00 nm^-1
Fermi energy EF: 8.57 eV
Fermi speed vF: 1737 km/s
phi/EF: 0.4782
sqrt(1+phi/EF): 1.2158
Escape speed inside metal: 2111 km/s
Threshold speed v_th, formula: 187.4 km/s
Threshold speed, geometry search: 187.4 km/s
Threshold speed, converted: 1.874e+07 cm/s
Argon energy at threshold: 7.27 keV
Small-phi estimate phi/(2 m vF): 207.6 km/s
Threshold for an electron at rest: 1056 km/s
Attractive ion, b=0.05 bohr: speed gain/(2v) = 0.9998
Attractive ion, b=0.30 bohr: speed gain/(2v) = 0.9927
Attractive ion, b=0.80 bohr: speed gain/(2v) = 0.9578
Attractive ion, b=1.50 bohr: speed gain/(2v) = 0.9999
Wave packet, reflected share: 0.240
Wave packet, mean reflected speed: 2111 km/s
Finite argon mass raises v_th by: 0.014 %
Temperature (input): 300 K, kT = 0.0259 eV
Occupation at EF+5kT: 0.0067
Threshold speed from EF+5kT: 180.9 km/s
Argon threshold, phi lower by 0.2 eV: 6.64 keV
Argon threshold, phi higher by 0.2 eV: 7.93 keV
Threshold speed, band mass 1.2 m: 184.2 km/s
Double-collision threshold speed: 93.7 km/s
Double-collision argon energy: 1.82 keV
Argon speed at 1 keV: 69.5 km/s
Wavenumber needed from ion at that speed: 89.6 nm^-1
Free-electron maximum kF+k_esc: 33.2 nm^-1
Least share the lattice must supply: 56.4 nm^-1
Lattice scale 2 pi n_atom^(1/3): 21.1 nm^-1
Head-on argon backscatter speed ratio: 0.484
Head-on indium recoil speed ratio: 0.516
Argon energy if backscattered first: 31.1 keV
Argon speed at 10 keV: 219.8 km/s
Top electron energy there: 13.46 eV
Vacuum level EF+phi: 12.67 eV
Escape-cone half angle there: 14.0 degrees
Argon ionization energy (rough input): 16 eV
Potential-emission excess: 7.8 eV
PASS
```
